# Quarter-point sampling of a simple-cubic defect band and its remaining error: verification in Python

```python
"""
Result under test: for a simple-cubic array of s-like defects the k-point
q = (1/4,1/4,1/4) cancels the hopping to the (100), (110) and (111) neighbours;
the error E(q) - (zone average) starts with -6*t200.  If the defect is
elongated along [111], the (110) shell leaves 6*(b-a) at q, with
a = t(1,1,0) and b = t(1,-1,0), and -2*(b-a) at (1/4,1/4,-1/4).
Symbols: t_n = hopping to the cell n (eV), L = supercell edge (nm),
E(k) = lowest band of a periodic array of Gaussian wells (effective mass).
The hoppings come from a k-mesh that does not contain q.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import erfc

MASS = 0.3          # effective mass / electron mass (rough)
DEPTH = 10.0        # well depth, eV
RADIUS = 0.30       # well radius, nm
EDGE = 1.5          # supercell edge, nm
EPS = 20.0          # static permittivity (rough)
LONG, SHORT = 0.40, 0.26   # radii of the elongated well, nm
CUT = 5.5           # plane-wave cutoff in units of 2 pi / EDGE
KIN = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e18  # eV nm^2
Q = (0.25, 0.25, 0.25)
Q_OTHER = (0.25, 0.25, -0.25)
GAMMA = (0.0, 0.0, 0.0)
INTEGERS = np.array(list(itertools.product(range(-8, 9), repeat=3)))


def band_energy(k, r_perp=RADIUS, r_par=RADIUS, edge=EDGE, cut=CUT):
    """Lowest eigenvalue at fractional k; r_par is the radius along [111]."""
    k = np.asarray(k, dtype=float)
    limit = cut * edge / EDGE
    length2 = np.sum((INTEGERS + k)**2, axis=1)
    keep = length2 <= limit**2 + 1e-9
    n = INTEGERS[keep].astype(float)
    unit2 = (2 * np.pi / edge)**2
    total2 = np.zeros((len(n), len(n)))
    along = np.zeros_like(total2)
    for axis in range(3):
        d = n[:, axis][:, None] - n[:, axis][None, :]
        total2 += d**2
        along += d
    par2 = along**2 / 3
    exponent = unit2 * (r_perp**2 * (total2 - par2) + r_par**2 * par2) / 4
    strength = DEPTH * np.pi**1.5 * r_perp**2 * r_par / edge**3
    h = -strength * np.exp(-exponent)
    h[np.diag_indices(len(n))] += KIN * unit2 * length2[keep]
    return eigh(h, eigvals_only=True, subset_by_index=[0, 0],
                overwrite_a=True, check_finite=False)[0]


def hoppings(size, cubic, r_perp, r_par):
    """Fourier coefficients of the band from a size^3 mesh (size odd)."""
    cache, energy = {}, np.zeros((size,) * 3)
    for idx in itertools.product(range(size), repeat=3):
        if cubic:
            key = tuple(sorted(min(i, size - i) for i in idx))
        else:
            key = min(tuple(sorted(idx)),
                      tuple(sorted((-i) % size for i in idx)))
        if key not in cache:
            cache[key] = band_energy(np.array(key) / size, r_perp, r_par)
        energy[idx] = cache[key]
    return np.fft.fftn(energy).real / size**3


def fourier_sum(t, k):
    """Band energy at k from the hoppings t."""
    half = t.shape[0] // 2
    return sum(t[n] * np.cos(2 * np.pi * np.dot(k, n))
               for n in itertools.product(range(-half, half + 1), repeat=3))


def isolated_level():
    """Radial s-state of one well, step-size error removed by extrapolation."""
    values = []
    for points in (2500, 5000):
        step = 5.0 / points
        r = step * np.arange(1, points)
        diag = 2 * KIN / step**2 - DEPTH * np.exp(-(r / RADIUS)**2)
        off = np.full(len(r) - 1, -KIN / step**2)
        values.append(eigh_tridiagonal(diag, off, eigvals_only=True,
                                       select='i', select_range=(0, 0))[0])
    return (4 * values[1] - values[0]) / 3


def madelung(eta):
    """Potential at a unit charge from its images plus background, edge 1."""
    n = np.array([v for v in itertools.product(range(-5, 6), repeat=3)
                  if any(v)])
    r = np.sqrt(np.sum(n**2, axis=1))
    g2 = (2 * np.pi * r)**2
    return (np.sum(erfc(eta * r) / r)
            + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
            - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


# Phase sums of whole symmetry shells: explicit sum against the parity rule
phase_sums = {}
for shell in itertools.combinations_with_replacement(range(5), 3):
    members = {tuple(s * c for s, c in zip(signs, perm))
               for perm in itertools.permutations(shell)
               for signs in itertools.product((1, -1), repeat=3)}
    explicit = sum(np.exp(2j * np.pi * np.dot(Q, n)) for n in members)
    if any(c % 2 for c in shell):
        rule = 0
    else:
        rule = len(members) * (-1)**(sum(shell) // 2)
    assert abs(explicit - rule) < 1e-10
    phase_sums[tuple(sorted(shell, reverse=True))] = explicit.real

# Cubic defect: hoppings from the mesh, then a separate diagonalization at q
t = hoppings(7, True, RADIUS, RADIUS)
mean = t[0, 0, 0]
e_q, e_gamma = band_energy(Q), band_energy(GAMMA)
error_q, error_gamma = e_q - mean, e_gamma - mean
term200, term220, term222 = -6*t[2, 0, 0], 12*t[2, 2, 0], -8*t[2, 2, 2]
predicted = term200 + term220 + term222
# neglected: hopping over four cells and more, and cutoff noise
assert abs(error_q - predicted) < 0.05 * abs(error_q)
assert abs(error_q - term200) < 0.25 * abs(error_q)
assert abs(fourier_sum(t, GAMMA) - e_gamma) < 0.01 * abs(error_gamma)
assert abs(error_q) < 0.1 * abs(error_gamma)

# Larger plane-wave basis
fine_q, fine_gamma = band_energy(Q, cut=7.0), band_energy(GAMMA, cut=7.0)
shift_q = fine_q - e_q
shift_difference = (fine_gamma - fine_q) - (e_gamma - e_q)
assert abs(shift_q) < 1e-4
assert abs(shift_difference) < 0.05 * abs(error_q)

# Isolated level and cell size
e_iso = isolated_level()
cells = {EDGE: (e_gamma - e_iso, e_q - e_iso)}
for edge in (1.2, 1.8):
    cells[edge] = (band_energy(GAMMA, edge=edge) - e_iso,
                   band_energy(Q, edge=edge) - e_iso)
for at_gamma, at_q in cells.values():
    assert abs(at_q) < 0.2 * abs(at_gamma)
assert abs(cells[1.8][0]) < abs(cells[1.5][0]) < abs(cells[1.2][0])

# Defect elongated along [111]: the second shell no longer cancels at q
u = hoppings(5, False, SHORT, LONG)
a, b = u[1, 1, 0], u[1, -1, 0]
low_q = band_energy(Q, SHORT, LONG)
low_other = band_energy(Q_OTHER, SHORT, LONG)
split = low_q - low_other
average = (low_q + 3 * low_other) / 4
even_part = sum(u[n] * np.prod(np.cos(np.pi * np.array(n) / 2))
                for n in itertools.product(range(-2, 3), repeat=3))
assert abs(split) > 1e-4
assert abs(split - 8 * (b - a)) < 0.25 * abs(split)  # farther shells left out
assert abs(low_q - fourier_sum(u, Q)) < 0.05 * abs(split)
assert abs(average - even_part) < 0.05 * abs(split)

# Electrostatic image energy of a singly charged defect
v_image = madelung(2.0)
assert abs(v_image - madelung(1.6)) < 1e-8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # e^2 in eV nm
image_energy = abs(v_image) * coulomb / (2 * EPS * EDGE)
thermal = const.k * 300 / const.e


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"mass {MASS} m_e, depth {DEPTH} eV, radius {RADIUS} nm")
print(f"cell edge {EDGE} nm, permittivity {EPS}")
show("hbar^2/(2 mass)", KIN, "eV nm^2")
for shell in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0),
              (2, 1, 0), (2, 1, 1), (2, 2, 0), (2, 2, 2)):
    print(f"phase sum at q, shell {shell}: {phase_sums[shell] + 0.0:.0f}"
          .replace("-0", "0"))
show("isolated level", e_iso, "eV", 5)
show("zone average of band", mean, "eV", 5)
show("E(Gamma)", e_gamma, "eV", 5)
show("E(q)", e_q, "eV", 5)
for n in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0), (2, 2, 0)):
    show(f"hopping t{n}", 1e3 * t[n], "meV")
show("nearest-neighbour error at Gamma, 6 t100", 6e3*t[1, 0, 0], "meV", 3)
show("second-neighbour error at Gamma, 12 t110", 12e3*t[1, 1, 0], "meV", 3)
show("E(Gamma) - average", 1e3 * error_gamma, "meV", 3)
show("E(q) - average, direct", 1e3 * error_q, "meV")
show("-6 t200", 1e3 * term200, "meV")
show("+12 t220", 1e3 * term220, "meV")
show("-8 t222", 1e3 * term222, "meV")
show("sum of these three terms", 1e3 * predicted, "meV")
show("average - isolated level", 1e3 * (mean - e_iso), "meV")
for edge in sorted(cells):
    print(f"L = {edge} nm, minus isolated level: Gamma "
          f"{1e3*cells[edge][0]:.3f} meV, q {1e3*cells[edge][1]:.4f} meV")
show("larger cutoff: shift of E(q)", 1e3 * shift_q, "meV", 5)
show("larger cutoff: shift of E(Gamma)-E(q)", 1e3*shift_difference,
     "meV", 5)
print(f"elongated well: radii {LONG} nm along [111], {SHORT} nm across")
show("elongated: a = t(1,1,0)", 1e3 * a, "meV")
show("elongated: b = t(1,-1,0)", 1e3 * b, "meV")
show("elongated: second-shell error at q, 6(b-a)", 6e3 * (b - a), "meV")
show("elongated: E(q) - average", 1e3 * (low_q - u[0, 0, 0]), "meV")
show("elongated: E(1/4,1/4,-1/4) - average",
     1e3 * (low_other - u[0, 0, 0]), "meV")
show("elongated: difference of the two points", 1e3 * split, "meV")
show("elongated: 8(b-a)", 8e3 * (b - a), "meV")
show("elongated: four-point mean - average",
     1e3 * (average - u[0, 0, 0]), "meV")
show("Madelung potential, edge 1", v_image, "(units of e/L)", 5)
show("image energy of charge e", 1e3 * image_energy, "meV", 1)
show("kT at 300 K", 1e3 * thermal, "meV", 1)
print("PASS")
```

It prints:

```
mass 0.3 m_e, depth 10.0 eV, radius 0.3 nm
cell edge 1.5 nm, permittivity 20.0
hbar^2/(2 mass): 0.1270 eV nm^2
phase sum at q, shell (1, 0, 0): 0
phase sum at q, shell (1, 1, 0): 0
phase sum at q, shell (1, 1, 1): 0
phase sum at q, shell (2, 0, 0): -6
phase sum at q, shell (2, 1, 0): 0
phase sum at q, shell (2, 1, 1): 0
phase sum at q, shell (2, 2, 0): 12
phase sum at q, shell (2, 2, 2): -8
isolated level: -1.64748 eV
zone average of band: -1.64714 eV
E(Gamma): -1.72974 eV
E(q): -1.64827 eV
hopping t(1, 0, 0): -12.7215 meV
hopping t(1, 1, 0): -0.6174 meV
hopping t(1, 1, 1): -0.0636 meV
hopping t(2, 0, 0): 0.1885 meV
hopping t(2, 2, 0): -0.0000 meV
nearest-neighbour error at Gamma, 6 t100: -76.329 meV
second-neighbour error at Gamma, 12 t110: -7.409 meV
E(Gamma) - average: -82.606 meV
E(q) - average, direct: -1.1306 meV
-6 t200: -1.1313 meV
+12 t220: -0.0001 meV
-8 t222: 0.0002 meV
sum of these three terms: -1.1312 meV
average - isolated level: 0.3452 meV
L = 1.2 nm, minus isolated level: Gamma -293.692 meV, q -12.9483 meV
L = 1.5 nm, minus isolated level: Gamma -82.261 meV, q -0.7854 meV
L = 1.8 nm, minus isolated level: Gamma -23.195 meV, q -0.0388 meV
larger cutoff: shift of E(q): -0.01511 meV
larger cutoff: shift of E(Gamma)-E(q): 0.00635 meV
elongated well: radii 0.4 nm along [111], 0.26 nm across
elongated: a = t(1,1,0): -0.7932 meV
elongated: b = t(1,-1,0): -0.6035 meV
elongated: second-shell error at q, 6(b-a): 1.1383 meV
elongated: E(q) - average: -0.1928 meV
elongated: E(1/4,1/4,-1/4) - average: -1.7149 meV
elongated: difference of the two points: 1.5221 meV
elongated: 8(b-a): 1.5178 meV
elongated: four-point mean - average: -1.3344 meV
Madelung potential, edge 1: -2.83730 (units of e/L)
image energy of charge e: 68.1 meV
kT at 300 K: 25.9 meV
PASS
```
